# Why aged acceptor-doped barium titanate can show double loops and recoverable strain

**What goes wrong**

Suppose a barium titanate actuator returns to zero strain after each pulse, and its polarization loop is pinched into two subloops. If this is put down to a permanent property of the lattice, the device may be poled, warmed or held at field without concern. Any of these can remove the effect. The recovery considered here comes from a memory stored in oxygen vacancies, and it lasts while the vacancies stay where ageing put them.

Polarization reverses by small ionic displacements. A vacancy moves when an oxygen ion jumps to a neighbouring site over a barrier. A fast field pulse can therefore turn the polarization and leave the vacancies behind. Their arrangement still suits the old domain pattern, and the mismatch drives the pattern back when the field is removed.

**The energy of an outdated arrangement**

Take a tetragonal crystal whose polarization has fixed magnitude $P_s$ and points along one of the six cube directions. A doubly charged acceptor on a titanium site is compensated by one oxygen vacancy on one of the six nearest oxygen sites. The complexes are taken as independent. Let $u_i(n)$ be the energy of vacancy site $i$ when the polarization points along the unit vector $n$.

During ageing in direction $h$ the vacancies reach the occupations

$$p_i(h)=\frac{e^{-u_i(h)/kT}}{Z_h},\qquad Z_h=\sum_i e^{-u_i(h)/kT}.$$

This preference among sites that a perfect cubic lattice would make equivalent is the short-range order. After a fast switch to $n$ the energies are new but the occupations are old, so the energy per complex rises by

$$K(h\to n)=\sum_i p_i(h)\,[u_i(n)-u_i(h)].$$

Taking the logarithm of the Boltzmann formula, with $F(n)=-kT\ln Z_n$, gives $u_i(n)=F(n)-kT\ln p_i(n)$. Inserting this for both directions, and using $\sum_i p_i(h)=1$,

$$K(h\to n)=F(n)-F(h)+kT\sum_i p_i(h)\ln\frac{p_i(h)}{p_i(n)}.$$

A cubic rotation that carries $h$ into $n$ merely relabels the sites, so $Z_n=Z_h$ and the free energies cancel:

$$K(h\to n)=kT\,D,\qquad D=\sum_i p_i(h)\ln\frac{p_i(h)}{p_i(n)}.$$

The relative entropy $D$ cannot be negative. Since $\ln y\le y-1$,

$$-D=\sum_i p_i(h)\ln\frac{p_i(n)}{p_i(h)}\le\sum_i[p_i(n)-p_i(h)]=0.$$

Equality requires the two sets of occupations to agree. Frozen vacancies thus favour the direction in which they aged, whatever the detailed site energies, provided the directions are related by symmetry.

The identity was tested with 300 sets of random site energies on 30 oxygen sites, the six nearest and the next 24. With symmetric energies the smallest cost was 1.74 meV. When the energies of the two directions were drawn independently, so that symmetry no longer related them, 44 of 300 costs were negative. A built-in stress or surface that distinguishes the directions can therefore overrule the memory.

**Memory of axis and memory of sign**

To obtain sizes, let $r_i$ be the unit vector from acceptor to vacancy and write

$$u_i(n)=-a\,(r_i\cdot n)-b\,(r_i\cdot n)^2.$$

The polar term $a$ favours a defect dipole along the polarization; the dipole points from the negative acceptor to the positive vacancy. The axial term $b$ distinguishes the polar axis from the other two, but not its two ends. The energies are $-(a+b)$ at the forward site, $a-b$ at the backward site and zero at the four side sites. Call their occupations $p_+$, $p_-$ and $p_0$ (each).

On 180° reversal the forward site becomes the backward one, and its energy rises by $2a$. The other end falls by $2a$. The side sites do not change. Hence

$$K_{180}=2a\,(p_+-p_-).$$

On a 90° turn from $x$ to $z$, the two old axial sites become side sites, with energy changes $a+b$ and $b-a$. Two old side sites become axial, with changes $-(a+b)$ and $a-b$, which add to $-2b$. Therefore

$$\begin{aligned}K_{90}&=(a+b)p_++(b-a)p_--2bp_0\\&=a(p_+-p_-)+b(p_++p_--2p_0).\end{aligned}$$

If $a=0$, then $K_{180}=0$: the axis is remembered and the sign is not.

Two limits show the scaling. For couplings small against $kT$, expanding the Boltzmann factors gives $p_+-p_-\simeq a/3kT$ and $p_++p_--2p_0\simeq b/3kT$, so

$$K_{180}\simeq\frac{2a^2}{3kT},\qquad K_{90}\simeq\frac{a^2+b^2}{3kT}.$$

One power of the coupling creates the order during ageing; the second measures the cost of violating it. In the opposite limit, with the forward site lowest and fully occupied, $K_{180}\to2a$ and $K_{90}\to a+b$.

For the example, $a=15$ meV, $b=25$ meV and $T=300$ K, where $kT=25.85$ meV. The occupations are $p_+=0.4620$, $p_-=0.1448$ and $p_0=0.0983$. Then

$$K_{180}=2(15)(0.3172)=9.52\ \text{meV},$$

$$K_{90}=15(0.3172)+25(0.4102)=15.01\ \text{meV}.$$

Both are below $kT$ per complex, yet a domain contains many complexes and their costs add.

**Why the original pattern returns**

Consider a 90° wall at position $X=0$, with material aged along $z$ on its left and along $x$ on its right. Move it right by $X$. The swept layer aged along $x$ but is now polarized along $z$, and costs $NK_{90}X$ per wall area, where $N$ is the number of complexes per volume. Move it left, and the swept layer aged along $z$ but is now polarized along $x$. Symmetry gives the same cost per complex. With a field $E$ along $z$ the energy per area is

$$W(X)=NK_{90}|X|-P_sEX.$$

At zero field this is a V-shaped well centred on the aged position. The restoring force does not weaken with distance, so even a far-displaced wall is pulled back.

This was tested by placing 400,000 frozen complexes at random on both sides of a wall, over positions from $-1$ to $1$. Shifts of $-0.50$, $-0.25$, $+0.25$ and $+0.50$ cost 7.48, 3.80, 3.73 and 7.53 meV, normalized to the number of complexes per unit length. The law gives 7.51 and 3.75 meV; the differences lie within the sampling error allowed.

Walls also meet friction, described here by a field $E_c$. A 90° switch out of the aged state gains $P_sE$ from the field and pays $NK_{90}$; the net gain must exceed the friction $P_sE_c$. The return gains $NK_{90}-P_sE$ and must exceed the same friction. With $E_{90}=NK_{90}/P_s$,

$$E_{\rm out}=E_{90}+E_c,\qquad E_{\rm back}=E_{90}-E_c.$$

For 180° reversal the field gain is $2P_sE$ and the friction is taken as $2P_sE_c$. The same two formulas then hold with $E_{180}=NK_{180}/2P_s$.

Recovery at zero field needs $E_{\rm back}>0$, that is, a restoring field larger than the friction field. Walls or nuclei of the old domains must also survive at peak field; the model assumes that they do.

**The loop and the strain**

The example has 1% acceptors on titanium sites and a 0.40 nm cell, so $N=1.562\times10^{26}\ \text{m}^{-3}$. With $P_s=25\ \mu\text{C/cm}^2=0.25\ \text{C/m}^2$,

$$E_{90}=\frac{(1.562\times10^{26})(0.01501)(1.602\times10^{-19})}{0.25}\ \text{V/m},$$

which is 15.03 kV/cm. The corresponding 180° value is 4.76 kV/cm. For $E_c=3$ kV/cm the predicted 90° fields are 18.03 out and 12.03 back, and the 180° fields are 7.76 out and 1.76 back.

A simulation of six equally large regions, one aged in each direction, switched at 18.1 and 12.0 kV/cm for 90° turns and at 7.8 and 1.7 kV/cm for reversals, with field steps of 0.1 kV/cm. A separate calculation of a wall moving through a periodic pinning landscape also gave 18.1 and 12.0 kV/cm.

Start from the aged pattern, whose net polarization is zero, and raise the field along $+z$. At 7.8 kV/cm the sixth of the crystal aged along $-z$ reverses. Its contribution changes from $-P_s/6$ to $+P_s/6$, so the total becomes $P_s/3=8.33\ \mu\text{C/cm}^2$. At 18.1 kV/cm the four sixths aged along $\pm x$ and $\pm y$ turn, and the polarization reaches $25\ \mu\text{C/cm}^2$. On unloading these regions return at 12.0 kV/cm, the reversed sixth returns at 1.7 kV/cm, and the remanence is zero. A negative field repeats the sequence with opposite sign. The result is a double loop, here with two steps in each half.

The spontaneous strain depends on the axis and not on the sign. With tetragonal strain $S_0=c/a-1$, where $c$ and $a$ are here the cell edges, and with constant volume to first order, the strain along the field is

$$S=S_0\left(\langle n_z^2\rangle-\tfrac13\right).$$

The aged pattern has $\langle n_z^2\rangle=1/3$ and $S=0$. At saturation $\langle n_z^2\rangle=1$, so $S_0=1\%$ gives $S=0.667\%$. All of it is recovered on unloading. The reversal at 7.8 kV/cm leaves the spontaneous strain unchanged, so the polarization switches at a lower field than the strain.

Two controls isolate the cause. With the same friction, field and starting domains but vacancies spread uniformly over the six sites, the remanence is $P_s$ and the recovered strain is zero. With aged vacancies but a cycle lasting $10^6$ s instead of 1 s, the result is again full remanence and no recovered strain. Both the ordered arrangement and its failure to follow the switching are needed in this model.

With $a=0$ and the other inputs unchanged, the full 0.667% strain still recovers, but the remanence is $P_s/3$. The regions aged along $x$ and $y$ regain their axes; the region aged along $-z$ has no reason to leave $+z$. A recoverable strain is therefore possible without a fully closed polarization loop.

**Poling before ageing gives a different loop**

If the whole crystal ages along $+z$, every region favours $+z$. It reverses at $-(E_{180}+E_c)$ and returns at $-E_{180}+E_c$. The simulated fields are $-7.8$ and $-1.7$ kV/cm, centred on $-4.75$ kV/cm. This is imprint: one displaced loop, with the same positive remanence on both branches at zero field.

If the crystal ages poled along $x$ but is driven along $\pm z$, the 90° formulas apply for both signs of field. It leaves $x$ at high field and returns before the field changes sign, which again gives a double loop. The direction of drive relative to the aged state matters as much as the ageing itself.

**How long the memory lasts**

A vacancy can hop from one corner of the oxygen octahedron to the four adjacent corners, but not directly to the opposite one. Without site preferences, and with hop rate $k_h$ to each neighbour,

$$\dot p_i=k_h\Big(\sum_{j\,\text{adjacent}}p_j-4p_i\Big).$$

Opposite corners share the same four neighbours. Subtracting their equations cancels the sums, so a polar difference obeys $\dot m=-4k_hm$. For the total $s_x$ on the two $x$ corners, adding the equations gives

$$\dot s_x=k_h[2(1-s_x)-4s_x]=-6k_h\left(s_x-\tfrac13\right).$$

In this limit the sign memory decays at $4k_h$ and the axis memory at $6k_h$.

With a chosen barrier of 1.0 eV and attempt rate of $10^{13}\ \text{s}^{-1}$, $k_h=1.588\times10^{-4}\ \text{s}^{-1}$ at 300 K. The site energies modify the individual rates. Here each hop barrier is shifted by half the energy difference between the final and initial sites, and the slowest relaxation time becomes about 2400 s. Starting from uniform occupations, $E_{90}$ reaches 90% of its aged value in about 4000 s. The choice of rule matters: if the top of the barrier instead stayed fixed at 1.0 eV above the side-site energy, these two times would be about 4400 s and 8900 s. The times below use the first rule. These times depend exponentially on the barrier: another 0.1 eV multiplies them by $e^{100/25.85}\approx48$.

Holding the crystal switched lets the vacancies adapt to the new state. The restoring field does not merely fade; it tends to the opposite value, because the new direction becomes the aged one. Return fails once the restoring field has fallen to $E_c$. The longest holds that still allow return are about 620 s for 90° switching and 500 s for 180° switching. Simulated holds 5% shorter returned, and holds 5% longer did not.

If one relaxation time $\tau$ governed the change, the restoring field $E_r$ would follow $E_r(2e^{-t/\tau}-1)$, and the limit would be

$$t=\tau\ln\frac{2E_r}{E_r+E_c}.$$

With $\tau=2403$ s this gives about 490 s for 180° and 1230 s for 90°. The first is close to the full result. The second is twice too long, so the 90° memory also contains faster modes. The slowest relaxation time is not a safe estimate of the permitted hold.

Repeated fast cycles need separate care. In a triangular cycle of amplitude 30 kV/cm, a region aged along $x$ is switched for about $(11.9+18.0)/120$ of the period in each polarity, or half the time in all. The simulation covered two cycles of 1 s. Over many cycles the switched time accumulates. The switched share of each cycle also grows as the restoring field weakens. With hop rates averaged over each cycle and the switching fields updated as the memory fades, the same model loses the 90° return after about 1150 cycles and the 180° return after about 1350. The accumulated switched times are then about 810 s and 590 s, both longer than the permitted single holds. Adding a rest at zero field as long as the cycle only just preserves the 90° return, with a restoring field that settles at 3.03–3.04 kV/cm against a friction field of 3 kV/cm, and does not preserve the 180° return. So thin a margin is not robust: with the fixed-barrier hop rule the same rest loses the 90° return after about 3700 cycles. A rest twice as long as the cycle preserves both throughout a calculation covering 40,000 s.

**Composition, temperature and clamping**

At fixed couplings, temperature, polarization and friction, the restoring fields are proportional to the density of complexes. The least acceptor content for 90° return is $1\%\times3/15.03=0.20\%$; for 180° return it is $1\%\times3/4.76=0.63\%$. Simulations 5% below and above each value gave remanences of $P_s$ and $P_s/3$ at the first limit, and $P_s/3$ and zero at the second. Between the limits the 90° strain recovers but the polarization does not fully close.

The valence of the dopant enters here. Singly charged acceptors need one vacancy for every two acceptors. At the same 1% content and couplings, $N$ halves, giving $E_{90}\approx7.5$ and $E_{180}\approx2.4$ kV/cm. The second is below $E_c$, so full closure is lost.

Warmth speeds ageing and also erasure. At 350 K the slowest relaxation time is 9.1 s, some 260 times shorter than at 300 K. With polarization and friction unchanged, and the vacancies equilibrated at 350 K, the permitted holds fall to about 2.3 s for 90° switching and 1.1 s for 180° switching. The second shortens more than the relaxation time does, because the order reached at 350 K is weaker and $E_{180}$ falls to 3.9 kV/cm, close to $E_c$. Occupations still carrying the 300 K order would allow about 2.8 s and 2.1 s. A 1 s cycle is no longer safely fast.

The polarization and tetragonal strain used here are rough typical values for barium titanate near room temperature. The couplings, friction and hop barrier are chosen values and should be determined for a given composition. The model also assumes mechanical freedom, which grains in a ceramic do not have. For a rough stiffness of 100 GPa, and counting only the strain along the field, forcing the full 0.667% strain into rigid surroundings costs $2.22\ \text{MJ/m}^3$. Blocking the lateral strain as well would add roughly 10–20% for an isotropic solid with Poisson's ratio between 0.35 and 0.25. The restoring energy is $NK_{90}=0.376\ \text{MJ/m}^3$, and the field supplies $P_sE=0.75\ \text{MJ/m}^3$ at its peak.

A crude estimate shows the effect. Let a fraction $f$ of the four switchable sixths turn in such surroundings. The energy at peak field, with friction $P_sE_c=0.075\ \text{MJ/m}^3$ included, is in MJ/m³

$$w(f)=\tfrac23f(0.376+0.075-0.75)+2.22f^2.$$

Setting $dw/df=0$ gives $f\approx0.045$. The turned domains would give a strain near 0.03% if released, instead of 0.667%; while the surroundings stay rigid, elastic strain cancels even that. Neighbouring grains that deform together relax this constraint, so the rigid estimate is a severe case and not a ceramic prediction. Clamping also pulls domains back without any help from vacancies. A fresh specimen with the same grains and domain pattern is therefore the proper control.

The model also leaves out the electric fields of bound charge where neighbouring regions differ in polarization. For a relative permittivity of 1000, an uncompensated jump of $P_s$ across a flat boundary normal to the polarization sets a field scale $P_s/\varepsilon_0\varepsilon_r\approx280$ kV/cm, far above the restoring fields. The switching fields given here therefore apply only where walls carry almost no bound charge or where mobile charge compensates it. The omissions below are smaller for these inputs:

- The linear dielectric response, for a rough relative permittivity of 1000, adds $2.66\ \mu\text{C/cm}^2$ at peak field, about 11% of $P_s$.
- The linear piezoelectric strain, for a rough coefficient of 90 pm/V, is about 0.03% at peak field. This is small beside the free switching strain of 0.667%, but as large as the clamped estimate above.
- The frozen defect dipoles carry $0.32\ \mu\text{C/cm}^2$ within one aged domain. Their energy in the bare applied field, at most 1.2 meV each, is the same before and after fast switching, so it does not shift the thresholds; it biases slow hopping, shortening the permitted holds at 30 kV/cm to about 610 s and 480 s.
- With a chosen binding energy of 0.5 eV, the equilibrium dissociated fraction is $4.5\times10^{-4}$. Rapid cooling could freeze in more.
- In a cube of side 100 nm, random site occupation spreads $K_{90}$ by 0.4%.
- The peak field is 0.30 of a rough breakdown field of 100 kV/cm. Thickness and flaws can change that margin.

**What to do about it**

For recoverable strain, age the unpoled material below its Curie temperature, so that the vacancies order within the tetragonal domains. Then drive it with pulses much shorter than the measured memory time, and allow long enough rests at zero field for the vacancies to recover their aged arrangement. For one-sided square pulses in this example, lasting 90° return requires the field to be on for less than about 39% of the time, and lasting 180° return for less than about 19%; with the fixed-barrier hop rule these shares are about 37% and 16%. Where zero remanence is also required, check the 180° return separately. Here it tolerates a shorter single hold and a smaller share of time under pulses, although under continuous triangular cycling the 90° return fails first. If a fixed preferred polarization is wanted instead, pole first and age afterwards, and allow for the displaced loop.

To identify the mechanism, compare fresh and aged states of the same specimen, then hold the aged specimen at field for increasing times. If vacancy memory is responsible, recovery should fail after a hold time that shortens strongly on warming, and ageing at zero field should restore it if the original domain pattern is first re-established. A return that is equally strong in the fresh state points to elastic or other restoring forces.

## Computed values

```
Temperature 300 K, kT = 25.85 meV
Couplings: polar 15, axial 25 meV
Acceptors 1.0 % of Ti; cell edge 0.40 nm
Complex density N = 1.562e+20 cm^-3
Ps = 25 uC/cm2; friction field Ec = 3.0 kV/cm
c/a - 1 = 1.0 %; peak field 30 kV/cm
Hop barrier 1.0 eV; attempt rate 1e+13 1/s
Aged occupations p+, p-, each p0: 0.4620, 0.1448, 0.0983
Relative entropy D90, D180: 0.5806, 0.3681
Restoring energy K90, K180: 15.01, 9.52 meV
Random symmetric cases: 300; least K 1.74 meV
Broken-symmetry cases with K < 0: 44 of 300
Wall shift -0.50: sampled 7.48, law 7.51 meV
Wall shift -0.25: sampled 3.80, law 3.75 meV
Wall shift +0.25: sampled 3.73, law 3.75 meV
Wall shift +0.50: sampled 7.53, law 7.51 meV
Restoring fields E90, E180: 15.03, 4.76 kV/cm
90 deg loop: out 18.1, back 12.0 kV/cm
180 deg loop: out 7.8, back 1.7 kV/cm
Pinned wall: out 18.1, back 12.0 kV/cm
Aged loop: E kV/cm | P up, P down uC/cm2 | strain up, down %
   0 |   0.00   0.00 |  0.000  0.000
   5 |   0.00   8.33 |  0.000  0.000
  10 |   8.33   8.33 |  0.000  0.000
  15 |   8.33  25.00 |  0.000  0.667
  20 |  25.00  25.00 |  0.667  0.667
  30 |  25.00  25.00 |  0.667  0.667
Remanence/Ps: aged fast 0.000, fresh 1.000, aged slow 1.000
Recovered strain: aged fast 0.667, fresh 0.000, slow 0.000 %
Cycle periods: fast 1 s, slow 1e+06 s
Axial only: remanence/Ps 0.333, recovered strain 0.667 %
Aged poled: switches at -7.8 and -1.7, centre -4.75 kV/cm
Least acceptor content, 90 and 180 deg: 0.200, 0.630 %
Hop rate to one neighbour, unbiased: 1.588e-04 1/s
Slowest vacancy relaxation time at 300 K: 2403 s
Ageing time to 90 % of E90: 4022 s
Longest hold with return, 90 and 180 deg: 619, 501 s
Relaxation time at 350 K: 9.1 s
Neglected linear P (eps_r 1000): 2.66 uC/cm2
Neglected frozen defect P per domain: 0.318 uC/cm2
Neglected field energy of defect dipole: 1.20 meV
Dissociated fraction (binding 0.5 eV): 4.5e-04
Relative spread of K90 in a (100 nm)^3 domain: 0.0044
Peak field / rough breakdown field (100 kV/cm): 0.30
Restoring energy density N*K90: 0.376 MJ/m3
Full clamping energy (100 GPa): 2.22 MJ/m3
```
